\section*{Why wells without a common atom are optically anisotropic in plane}

\section{Question}

A quantum well grown along $[001]$ from two zinc-blende semiconductors may differ from its barriers on both the anion and the cation sites, as InGaAs differs from InP. Why can such a well absorb light polarized along $[110]$ and $[1\bar10]$ differently, although both bulk crystals are cubic? And how large is
\begin{equation}
P=\frac{I_{[110]}-I_{[1\bar10]}}{I_{[110]}+I_{[1\bar10]}}
\label{eq:def}
\end{equation}
for the lowest transition, with $I$ its strength for light travelling along $z$?

\section{The interface bonds}

Let $x,y,z$ be the cubic axes. The two bonds above an anion point along $(1,1,1)$ and $(-1,-1,1)$, in the plane containing $[110]$. The two below point along $(1,-1,-1)$ and $(-1,1,-1)$, in the plane containing $[1\bar10]$. If a bond with unit vector $\mathbf d$ shifts the anion's $p$ orbitals by $t\,\mathbf d\mathbf d^{T}$, the four bonds give
\begin{equation}
\sum_j t_j d_{jx}d_{jy}=\tfrac23\,(t_{\rm above}-t_{\rm below}).
\end{equation}
In the bulk this vanishes. At an interface the bonds above and below differ, and the orbitals $X$ and $Y$ are coupled.

The well has two interfaces, and their effects may cancel. Let the well consist of anions A and cations C, the barrier of anions B and cations D. For an alloy such as InGaAs, C stands for the average cation, which differs from the In of InP; ``no common atom'' is meant in this sense. There are three cases.

\emph{Common anion} (A = B) \emph{or common cation} (C = D). The stack is symmetric about an atomic plane. A $90^\circ$ turn about $z$ combined with $z\to-z$, the rotoreflection $S_4$, maps it onto itself. The point group is $D_{2d}$.

\emph{No common atom, whole number of monolayers.} The sequence is $\ldots$BD$|$AC$\ldots$AC$|$BD$\ldots$, with interface bonds D--A and C--B. An $S_4$ operation would have to be centred on an atomic plane, to map anion planes onto anion planes, and would have to exchange the interfaces. It would turn D--A bonds into C--B bonds, which is impossible. What remains is $C_{2v}$: the twofold axis and the mirror planes containing $[110]$ and $[1\bar10]$.

\emph{No common atom, equal bonds.} With one more plane of A the sequence is $\ldots$BD$|$AC$\ldots$CA$|$DB$\ldots$. Both interfaces have A--D bonds, and $D_{2d}$ returns.

Without a field along $z$, lack of a common atom is therefore not sufficient; the bonds at the two interfaces must also differ.

This was tested without envelope functions, in a tight-binding model with an $s$ and three $p$ orbitals per atom, spin-orbit coupling, and round parameters in which the bond types differ by a few per cent in strength. The band-edge transition has $P=0$ to the digits shown for the common-atom and equal-bond stacks, and $P=-32\%$ for unequal bonds. The last value belongs to those round parameters and is no estimate for a real well.

\section{The operator}

The top of the valence band has angular momentum $J=3/2$. With $\{AB\}=(AB+BA)/2$, time reversal, which reverses $\mathbf J$, leaves the unit matrix and the five independent quadratic forms in $\mathbf J$. The twofold axis reverses $J_x$ and $J_y$ and excludes $\{J_xJ_z\}$ and $\{J_yJ_z\}$. The mirror that exchanges $x$ and $y$ takes $J_x\to-J_y$, $J_y\to-J_x$, since $\mathbf J$ is an axial vector, and excludes $J_x^2-J_y^2$. Besides $1$ and $J_z^2$, which do not mix heavy and light holes, $\{J_xJ_y\}$ survives. For contact interfaces at $z_i$,
\begin{equation}
H_{\rm IF}=\sum_{i=L,R}w_i\,\{J_xJ_y\}\,\delta(z-z_i).
\label{eq:hif}
\end{equation}
The strengths $w_i$ have the dimension energy times length. Energies are electron energies throughout, so confined holes lie below the valence edge of the well.

Under $S_4$, $J_x\to J_y$ and $J_y\to-J_x$ (up to the sense of the turn), so $\{J_xJ_y\}$ changes sign while the interfaces are exchanged. Hence
\begin{equation}
D_{2d}:\; w_R=-w_L,\qquad C_{2v}:\; w_L,\,w_R\ \text{independent}.
\end{equation}

The orbital coupling leads to the same operator. Take the states
\begin{align}
|\tfrac32\rangle&=-\tfrac1{\sqrt2}|(X+iY)\uparrow\rangle, \nonumber\\
|\tfrac12\rangle&=\sqrt{\tfrac23}|Z\uparrow\rangle-\tfrac1{\sqrt6}|(X+iY)\downarrow\rangle, \nonumber\\
|{-\tfrac12}\rangle&=\tfrac1{\sqrt6}|(X-iY)\uparrow\rangle+\sqrt{\tfrac23}|Z\downarrow\rangle, \nonumber\\
|{-\tfrac32}\rangle&=\tfrac1{\sqrt2}|(X-iY)\downarrow\rangle ,
\end{align}
and let $Q=|X\rangle\langle Y|+|Y\rangle\langle X|$. Then $Q|X-iY\rangle=|Y\rangle-i|X\rangle=-i|X+iY\rangle$. Since $\langle X+iY|X+iY\rangle=2$,
\begin{equation}
\langle\tfrac32|Q|{-\tfrac12}\rangle=-\tfrac1{\sqrt2}\,\tfrac1{\sqrt6}\,(-i)\,2=\tfrac{i}{\sqrt3},
\end{equation}
and $\langle\frac12|Q|{-\frac32}\rangle$ has the same value. Apart from the conjugates, all other elements vanish, by spin or because $Q|Z\rangle=0$ and $\langle X+iY|X-iY\rangle=0$. On the other side, $J_\pm=J_x\pm iJ_y$ gives $\{J_xJ_y\}=(J_+^2-J_-^2)/4i$. With $J_+|{-\frac12}\rangle=2|\frac12\rangle$ and $J_+|\frac12\rangle=\sqrt3|\frac32\rangle$,
\begin{equation}
\langle\tfrac32|\{J_xJ_y\}|{-\tfrac12}\rangle=\frac{2\sqrt3}{4i}=-\frac{i\sqrt3}{2},
\label{eq:me}
\end{equation}
and likewise between $\frac12$ and $-\frac32$. Within $J=3/2$, therefore, $Q=-\frac23\{J_xJ_y\}$. A positive $w$ lowers the orbital along $[110]$ and raises the one along $[1\bar10]$. The top valence state then leans towards $[1\bar10]$, and $P$ should be negative.

The bulk Luttinger Hamiltonian does not do this at zero in-plane wavevector. There it is
\begin{equation}
H_0=-\frac{\hbar^2k_z^2}{2m_0}\left[\gamma_1+\gamma_2\left(\tfrac52-2J_z^2\right)\right],
\end{equation}
which is diagonal. $J_z^2=\frac94$ gives the heavy hole, $m_0/m_h=\gamma_1-2\gamma_2$, and $J_z^2=\frac14$ the light hole, $m_0/m_l=\gamma_1+2\gamma_2$. Zinc-blende symmetry also allows a small term that the Luttinger form omits, $\frac{2}{\sqrt3}Ck_z\{J_z(J_x^2-J_y^2)\}$, which does couple $\frac32$ to $-\frac12$. It respects $S_4$, so alone it gives no polarization in a symmetric well without field. For $|C|\approx0.001$ eV\,nm it gives $|P|\approx0.03\%$ at 50 kV/cm in the well treated below, and it is neglected here.

\section{From mixing to polarization}

Write the top valence state as $F_h(z)|\frac32\rangle+F_l(z)|{-\frac12}\rangle$. Its Kramers partner, made of the other two states, has the same strengths for linear polarization. Let $e_1$ be the electron envelope and $I_{h,l}=\langle e_1|F_{h,l}\rangle$. Light polarized along $(\cos\varphi,\sin\varphi,0)$ connects $X$ and $Y$ to the conduction state $S$ with weights $\cos\varphi$ and $\sin\varphi$, and does not act on $Z$. Up to a common constant the amplitude to $S\!\uparrow$ is
\begin{equation}
A(\varphi)=-\tfrac1{\sqrt2}e^{i\varphi}I_h+\tfrac1{\sqrt6}e^{-i\varphi}I_l .
\end{equation}

By Eq.~(\ref{eq:me}) the coupling is imaginary. Setting $F_l=iG$ makes the equations for $F_h$ and $G$ real, so $I_l=i\lambda I_h$ with real $\lambda$. The cross term of $|A|^2$ is
\begin{equation}
-\tfrac{2}{\sqrt{12}}I_h^2\,{\rm Re}\left(i\lambda e^{-2i\varphi}\right)=-\tfrac{\lambda}{\sqrt3}I_h^2\sin2\varphi ,
\end{equation}
and therefore
\begin{equation}
|A|^2=I_h^2\left[\tfrac12+\tfrac{\lambda^2}{6}-\tfrac{\lambda}{\sqrt3}\sin2\varphi\right].
\label{eq:A2}
\end{equation}
The extrema lie at $\varphi=\pm45^\circ$, that is along $[110]$ and $[1\bar10]$. With $r=\lambda/\sqrt3$, Eq.~(\ref{eq:def}) becomes
\begin{equation}
P=-\frac{\lambda/\sqrt3}{\frac12+\lambda^2/6}=-\frac{2r}{1+r^2}.
\label{eq:P}
\end{equation}
No weak coupling was assumed here. The anisotropy is an interference, linear in the light-hole amplitude, so a small admixture is visible.

First-order perturbation theory gives $r$. Let $h_1$ and $l_n$ be the unmixed envelopes, with energies $E_{h1}$ and $E_{ln}$. The element from $\frac32$ to $-\frac12$ is the conjugate of Eq.~(\ref{eq:me}), $+i\sqrt3/2$, so
\begin{equation}
F_l=\frac{i\sqrt3}{2}\sum_n l_n\frac{M_n}{E_{h1}-E_{ln}},\qquad
M_n=\sum_i w_i\,l_n(z_i)h_1(z_i).
\end{equation}
Projecting on $e_1$ and dividing by $i\sqrt3\,\langle e_1|h_1\rangle$,
\begin{equation}
r=\frac12\sum_n\frac{\langle e_1|l_n\rangle}{\langle e_1|h_1\rangle}\,\frac{M_n}{E_{h1}-E_{ln}} .
\label{eq:r}
\end{equation}
If $e_1$ resembles $l_1$, the term $n=1$ dominates. With $M=M_1$ and $\Delta=E_{h1}-E_{l1}>0$, $P\approx-M/\Delta$ times the ratio of overlaps.

\section{Cancellation, fields and the light hole}

In a symmetric well with $w_R=-w_L$, the real equations for $F_h$ and $G$ are unchanged by $z\to-z$ together with $G\to-G$. The state that develops from the even $h_1$ keeps $F_h$ even and has $G$ odd. Its overlap with the even $e_1$ vanishes, and $P=0$. The holes are still mixed, but the mixing gives this transition no linear polarization.

A field along $z$ makes the envelopes unequal at the two interfaces and removes the cancellation. For strengths $(0.08,-0.08)$ eV\,nm in the well treated below, $P$ is zero without field and $\pm1.9\%$ at $\pm50$ kV/cm. The tight-binding common-atom stack likewise acquires opposite degrees under opposite odd potentials.

The light-hole transition is clearest with two levels of equal envelopes. In the basis $(\frac32,-\frac12)$,
\begin{equation}
H=\begin{pmatrix}0&-i\sqrt3M/2\\ i\sqrt3M/2&-\Delta\end{pmatrix}.
\end{equation}
For the vector $(1,i\lambda)$ the first row gives $E=\sqrt3M\lambda/2$. The second gives $\sqrt3M/2-\Delta\lambda=E\lambda$, so
\begin{equation}
\frac{2\lambda}{1-\lambda^2}=\frac{\sqrt3M}{\Delta}.
\end{equation}
The orthogonal, light-hole vector is $(i\lambda,1)$, with $|A|^2\propto\frac16+\frac{\lambda^2}2+\frac{\lambda}{\sqrt3}\sin2\varphi$. Added to Eq.~(\ref{eq:A2}), the $\sin2\varphi$ terms cancel: mixing redistributes polarization between the levels. The light-hole degree is
\begin{equation}
P_l=\frac{2\sqrt3\lambda}{1+3\lambda^2},
\end{equation}
opposite in sign and, for small $\lambda$, three times as large, because the unmixed light hole has a third of the in-plane strength. For $M\gg\Delta$, $\lambda\to1$ and both magnitudes tend to $\sqrt3/2$.

\section{A number}

Take 20 monolayers, $L=5.87$ nm, with $\gamma_1=11.0$, $\gamma_2=4.2$, electron mass $0.042\,m_0$, and offsets of $0.25$ eV (conduction) and $V=0.35$ eV (valence). The interface strengths are chosen as $w_L=0.08$ and $w_R=0.04$ eV\,nm; symmetry does not fix them. The well's masses are first used in the barrier too.

The hole masses are $0.385\,m_0$ and $0.0515\,m_0$, and the confinement energies $20.27$ meV ($h_1$) and $91.66$ meV ($l_1$), so $\Delta=71.39$ meV. In a well of half-width $a=L/2$ the ground state is $N\cos kz$ inside and decays as $e^{-\kappa|z|}$ outside, with $k\tan ka=\kappa$. This condition gives $\cos^2ka=k^2/(k^2+\kappa^2)=E/V$, where $E$ is the confinement energy, and normalization gives $N^2=1/(a+1/\kappa)$. Hence
\begin{equation}
f(a)^2=\frac{E/V}{a+1/\kappa},\qquad \kappa=\frac{\sqrt{2m(V-E)}}{\hbar}.
\label{eq:fa}
\end{equation}
For $h_1$, $1/\kappa=0.548$ nm and $f(a)^2=0.0579/3.483=0.0166$ nm$^{-1}$. For $l_1$, $1/\kappa=1.69$ nm and $f(a)^2=0.262/4.63=0.0566$ nm$^{-1}$. The product of the two envelopes at an interface is $\sqrt{0.0166\times0.0566}=0.0307$ nm$^{-1}$, so
\begin{equation}
M=(0.08+0.04)\times0.03068\ {\rm eV}=3.68\ {\rm meV}.
\end{equation}
With $\langle e_1|l_1\rangle=0.993$ and $\langle e_1|h_1\rangle=0.928$,
\begin{equation}
r=\frac{3.68\times0.993}{2\times71.39\times0.928}=0.0276,\qquad P=-5.5\% .
\end{equation}
Summing Eq.~(\ref{eq:r}) over all light-hole levels gives $-5.6\%$, and diagonalizing the four-band Hamiltonian $-5.7\%$ (a finer grid gives $-5.75\%$, so the last digit of the grid values is uncertain by about one unit). The last value means $I_{[110]}/I_{[1\bar10]}=0.89$.

The two-level picture serves the light hole less well. To leading order it predicts $3M\langle e_1|h_1\rangle/(\Delta\langle e_1|l_1\rangle)=14\%$. The diagonalization gives $+5.1\%$: the sign is as expected, the size is not. The two-level picture leaves out the higher heavy-hole levels, with which $l_1$ also mixes.

For wide wells, $L\gg1/\kappa$, Eq.~(\ref{eq:fa}) gives $h_1(a)l_1(a)\to(2/L)\sqrt{E_hE_l}/V$, with confinement energies $E_{h,l}\propto1/(m_{h,l}L^2)$. The overlaps with $e_1$ tend to one for $h_1$ and $l_1$ and to zero for higher $l_n$, so, to first order in $w_i$,
\begin{equation}
P\to-\frac{2(w_L+w_R)}{VL}\,\frac{\sqrt{m_hm_l}}{m_h-m_l}.
\end{equation}
Higher orders in $w_i$ change the coefficient; for the strengths of the example the diagonalization approaches a value about $4\%$ larger. The effect fades as $1/L$ at fixed $w_i$: the weight at the interfaces falls as $L^{-3}$, the splitting as $L^{-2}$. At $8.22$ nm the limit gives $-3.5\%$ and the diagonalization $-4.0\%$; at $4.11$ nm they give $-7.1\%$ and $-8.5\%$.

\section{What the number is worth}

The band parameters are rough values for InGaAs between InP. Of the omissions tested, two matter most. With a split-off band $0.35$ eV below the valence edge in well and barrier alike, $P$ changes from $-5.7\%$ to $-9.4\%$; the smaller splitting of InP, about $0.11$ eV, in the barrier makes it $-9.8\%$. The operator $Q$ couples the heavy hole directly to the $(X-iY)\!\uparrow$ part of the split-off state, which is itself optically active and interferes with the heavy hole as the light hole does; this path alone gives $-8.0\%$. Confinement also mixes the split-off state with the light hole, which alone gives $-6.8\%$. With the barrier's own hole masses ($\gamma_1=5.0$, $\gamma_2=1.6$) instead, $P=-10.4\%$. The matching condition is then $k\tan ka=(m_{\rm well}/m_{\rm barrier})\kappa$; heavier barrier masses reduce its right side, so $ka$ falls and the envelope is larger at the interface relative to the centre. The confinement energies fall too, that of the light hole by more, so the splitting $\Delta$ shrinks and the mixing grows further. Each correction alone enlarges $|P|$, by factors of 1.6 and 1.8. Taken together they give about $-15\%$, a factor of 2.6. The four-band value thus gives the sign for the chosen $w_i$, but only the order of magnitude of the size.

The other effects tested, each taken alone, are smaller. Electron nonparabolicity leaves $-5.7\%$, and fields of $\pm50$ kV/cm give $-5.4\%$ and $-6.3\%$. At 300 K, thermal occupation of the hole levels at zero in-plane wavevector changes the degree in emission to $-5.5\%$. At an in-plane wavevector of $0.17$ nm$^{-1}$, where the electron's kinetic energy equals $k_BT$, the average over directions is $-4.1\%$, so thermal motion weakens the effect. The electron--hole attraction is left out; its two-dimensional binding scale, 7 meV, is a tenth of $\Delta$.

The sharp interface with known $w_i$ is itself an assumption. Intermixing, strained interface bonds and the growth sequence can change either strength. To first order $P$ is proportional to $w_L+w_R$ in a symmetric well: halving both halves $P$, and reversing both reverses its sign. Where first order suffices, a measured degree therefore determines, within this model, the sum of the interface strengths and not each one. For large strengths of opposite sign it does not suffice: $0.20$ and $-0.08$ eV\,nm have the same sum as the strengths of the example, but give about $-8\%$ in the four-band model. The numerical output lists the inputs of the example.

\section*{Calculated quantities}
\begin{verbatim}
XY dyad, two bonds above / below an anion: 0.6667 / -0.6667
<3/2|JxJy sym|-1/2>: -0.8660 i
Tight-binding stacks (round model parameters), P in %:
  common atom, no field: 0.0000 (magnitude)
  no common atom, equal bonds: 0.0000 (magnitude)
  no common atom, unequal bonds: -31.931
  common atom, odd potential +30 / -30 meV: -25.871 / 25.871
Two-level ratio P(light)/P(heavy), weak mixing: -2.999
Example inputs:
  lattice constant 0.587 nm, 20 monolayers, width 5.870 nm
  Luttinger parameters, well: (11.0, 4.2, 4.9), barrier: (5.0, 1.6, 2.1)
  electron mass 0.042 m0, gap 0.8 eV, split-off 0.35 eV, permittivity 14.0
  offsets: conduction 0.25 eV, valence 0.35 eV
  interface strengths: 0.08 and 0.04 eV nm
  hbar^2/(2 m0): 0.038100 eV nm^2
Hole masses along z: heavy 0.3846, light 0.0515 m0
Confinement energies e1, h1, l1: 90.30, 20.27, 91.66 meV
Heavy-light splitting: 71.39 meV
h1*l1 at an interface: 0.03068 1/nm
Coupling M = sum w h1 l1: 3.682 meV
Matrix element sqrt(3)/2 M: 3.188 meV
Overlaps <e1|h1>, <e1|l1>: 0.9284, 0.9926
r, one light-hole level: 0.02757; r, full diagonalization: 0.02869
P, one light-hole level: -5.510 %
P, first order, all light-hole levels: -5.575 %
P, full four-band diagonalization: -5.732 %
Intensity ratio I[110]/I[1-10]: 0.8916
Brightest lower hole level: 70.34 meV below h1, light-hole weight 0.946
  its P: 5.07 %
P at 14 monolayers (4.109 nm): -8.516 %
P at 28 monolayers (8.218 nm): -3.976 %
D2d interfaces (0.08, -0.08 eV nm), no field: |P| = 0.0000 %
  at +50 / -50 kV/cm: 1.917 / -1.917 %
Effects left out, each alone, P of the example:
  split-off band included: -9.427 %
  barrier's own hole masses: -10.395 %
  electron nonparabolicity: -5.682 %
  field +50 / -50 kV/cm: -5.353 / -6.324 %
  emission, hole levels populated at 300 K: -5.451 %
  thermal energy at 300 K: 25.85 meV; thermal wavevector 0.1688 1/nm
  coarser grid, k = 0 / thermal k, angle average: -5.705 / -4.081 %
  two-dimensional exciton binding scale: 7.12 meV
\end{verbatim}
